# Why the Image of Four Azimuthally Polarized Beams Is the Sum of Two Crossed Gratings: a program that tests the result

```python
# RESULT UNDER TEST: four coherent, azimuthally (TE) polarized plane waves at
# azimuths 0, 90, 180, 270 degrees give |E|^2 equal to the sum of two crossed
# gratings, 4 sin^2(qx) + 4 sin^2(qy), for every phase between the two pairs.
# A scalar image is 4 cos^2(qx) + 4 cos^2(qy) + 8 cos(delta) cos(qx) cos(qy).
# Symbols: q = transverse wavenumber (rad/nm), pitch = pi/q (nm),
# delta = phase between beam pairs, s and c = sine and cosine of the polar
# angle in resist. Intensities are in units of one beam's intensity.
# Time factor exp(-i omega t); complex index n + i k; z points into the resist.
import numpy as np
from scipy.optimize import brentq
from scipy.ndimage import gaussian_filter, maximum_filter

wavelength = 193.0
NA = 1.20
n_water, n_resist, k_resist = 1.44, 1.70, 0.03
n_under, k_under = 1.70, 0.20
thickness = 100.0
threshold = 6.0
pol_error = np.radians(2.0)
azimuth_error = np.radians(0.5)
diffusion = 7.0

k0 = 2 * np.pi / wavelength
q = k0 * NA
pitch = wavelength / (2 * NA)
s = NA / n_resist
c = np.sqrt(1 - s**2)
azimuths = np.radians([0.0, 90.0, 180.0, 270.0])
rng = np.random.default_rng(4)


def te_tm(azimuth, index):
    """TE and TM unit vectors built from the propagation direction."""
    sine = NA / index
    direction = np.array([sine * np.cos(azimuth), sine * np.sin(azimuth),
                          np.sqrt(1 - sine**2)])
    te = np.cross([0.0, 0.0, 1.0], direction)
    te /= np.linalg.norm(te)
    return te, np.cross(te, direction)


def field(x, y, angles, vectors, amplitudes):
    """Direct sum of plane waves; first axis is the field component."""
    return sum(a * np.multiply.outer(v, np.exp(
        1j * q * (x * np.cos(f) + y * np.sin(f))))
        for f, v, a in zip(angles, vectors, amplitudes))


def intensity(x, y, angles, vectors, amplitudes):
    return np.sum(np.abs(field(x, y, angles, vectors, amplitudes))**2, axis=0)


# One period of the field in each direction
N = 160
axis = np.arange(N) * 2 * pitch / N
X, Y = np.meshgrid(axis, axis, indexing="ij")


def cross_parts(image):
    """Cosine and sine cross terms relative to the scalar amplitude 8."""
    even = 4 * np.mean(image * np.cos(q * X) * np.cos(q * Y)) / 8
    odd = 4 * np.mean(image * np.sin(q * X) * np.sin(q * Y)) / 8
    return even, odd


ones = np.ones(4)
TE = [te_tm(f, n_resist)[0] for f in azimuths]
TM = [te_tm(f, n_resist)[1] for f in azimuths]
SCALAR = [np.array([1.0])] * 4
vector_image = intensity(X, Y, azimuths, TE, ones)
scalar_image = intensity(X, Y, azimuths, SCALAR, ones)
quadrature = np.array([1, 1j, 1, 1j])
scalar_quad = intensity(X, Y, azimuths, SCALAR, quadrature)

# Crossed gratings, and additivity for arbitrary complex amplitudes
assert np.allclose(vector_image, 4*np.sin(q*X)**2 + 4*np.sin(q*Y)**2,
                   atol=1e-11)
random_amp = rng.normal(size=4) + 1j * rng.normal(size=4)
pair_x = random_amp * np.array([1, 0, 1, 0])
pair_y = random_amp * np.array([0, 1, 0, 1])
whole = intensity(X, Y, azimuths, TE, random_amp)
parts = (intensity(X, Y, azimuths, TE, pair_x)
         + intensity(X, Y, azimuths, TE, pair_y))
assert np.allclose(whole, parts, atol=1e-11)
scalar_parts = (intensity(X, Y, azimuths, SCALAR, pair_x)
                + intensity(X, Y, azimuths, SCALAR, pair_y))
assert np.max(np.abs(intensity(X, Y, azimuths, SCALAR, random_amp)
                     - scalar_parts)) > 0.1

# General separation of the two pairs and general beam phases
for separation in np.radians([60.0, 90.0, 90.5, 125.0]):
    phases = rng.uniform(0, 2 * np.pi, 4)
    angles = np.array([0, separation, np.pi, np.pi + separation])
    vectors = [te_tm(f, n_resist)[0] for f in angles]
    A = q * X + (phases[0] - phases[2]) / 2
    B = (q * (X * np.cos(separation) + Y * np.sin(separation))
         + (phases[1] - phases[3]) / 2)
    delta = (phases[1] + phases[3] - phases[0] - phases[2]) / 2
    formula = (4*np.sin(A)**2 + 4*np.sin(B)**2
               + 8*np.cos(separation)*np.cos(delta)*np.sin(A)*np.sin(B))
    direct = intensity(X, Y, angles, vectors, np.exp(1j * phases))
    assert np.allclose(direct, formula, atol=1e-11)

# Scalar cross term follows the cosine of the phase between the pairs
for delta in (0.0, 0.7, np.pi / 2, 2.5):
    amp = np.array([1, np.exp(1j*delta), 1, np.exp(1j*delta)])
    even, odd = cross_parts(intensity(X, Y, azimuths, SCALAR, amp))
    assert abs(even - np.cos(delta)) < 1e-12 and abs(odd) < 1e-12
    assert max(map(abs, cross_parts(
        intensity(X, Y, azimuths, TE, amp)))) < 1e-12

# Other polarizations; the linear case follows each ray through the lens
LINEAR = [np.cos(f) * tm - np.sin(f) * te
          for f, te, tm in zip(azimuths, TE, TM)]
cross_te = cross_parts(vector_image)[0]
cross_tm = cross_parts(intensity(X, Y, azimuths, TM, ones))[0]
cross_linear = cross_parts(intensity(X, Y, azimuths, LINEAR, ones))[0]
assert abs(cross_tm - s**2) < 1e-12
assert abs(cross_linear - c) < 1e-12

# Absorption by randomly oriented dipoles, and by dipoles aligned at 45 degrees
E = field(X, Y, azimuths, TE, ones)
nodes, weights = np.polynomial.legendre.leggauss(4)
isotropic = np.zeros_like(X)
for u, w in zip(nodes, weights):
    for f in 2 * np.pi * np.arange(8) / 8:
        d = np.array([np.sqrt(1-u*u)*np.cos(f), np.sqrt(1-u*u)*np.sin(f), u])
        isotropic += w / 16 * np.abs(np.tensordot(d, E, axes=1))**2
assert np.allclose(isotropic, vector_image / 3, atol=1e-11)
aligned = np.abs(np.tensordot(np.array([1, 1, 0])/np.sqrt(2), E, axes=1))**2
aligned_cross = cross_parts(aligned)[1]
assert abs(aligned_cross + 0.5) < 1e-12


# Number of printed openings in a cell of 2 by 2 pitches
def openings(image):
    peaks = image == maximum_filter(image, size=3, mode="wrap")
    return int(np.sum(peaks & (image > threshold)))


count_vector = openings(vector_image)
count_scalar = openings(scalar_image)
count_quad = openings(scalar_quad)
assert (count_vector, count_scalar, count_quad) == (4, 2, 4)


def opening_width(vectors, y):
    """Width through the peak at x = pitch/2."""
    edge = brentq(lambda x: intensity(x, y, azimuths, vectors, ones)
                  - threshold, 0.0, pitch / 2)
    return pitch - 2 * edge


width = opening_width(TE, pitch / 2)
assert abs(width - pitch / 2) < 1e-8

# Polarization errors: same sense for all beams, then opposite for the pairs
same = [np.cos(pol_error)*te + np.sin(pol_error)*tm for te, tm in zip(TE, TM)]
same_cross, same_odd = cross_parts(intensity(X, Y, azimuths, same, ones))
assert abs(same_cross - s**2 * np.sin(pol_error)**2) < 1e-12
assert abs(same_odd) < 1e-12
signs = [1, -1, 1, -1]
opposite = [np.cos(pol_error)*te + g*np.sin(pol_error)*tm
            for te, tm, g in zip(TE, TM, signs)]
peak_low = intensity(pitch/2, pitch/2, azimuths, opposite, ones)
peak_high = intensity(pitch/2, -pitch/2, azimuths, opposite, ones)
assert abs(peak_low - 8*(np.cos(pol_error)-c*np.sin(pol_error))**2) < 1e-11
assert abs(peak_high - 8*(np.cos(pol_error)+c*np.sin(pol_error))**2) < 1e-11
imbalance = (peak_high - peak_low) / (peak_high + peak_low)
width_low = opening_width(opposite, pitch / 2)
width_high = opening_width(opposite, -pitch / 2)

# Azimuth error of one pair: compare the two kinds of peak directly
turned = np.array([0, np.pi/2 + azimuth_error, np.pi,
                   3*np.pi/2 + azimuth_error])
turned_TE = [te_tm(f, n_resist)[0] for f in turned]
turned_peaks = []
for sign in (1, -1):
    x_peak = pitch / 2
    y_peak = ((sign * pitch / 2 + x_peak * np.sin(azimuth_error))
              / np.cos(azimuth_error))
    turned_peaks.append(intensity(x_peak, y_peak, turned, turned_TE, ones))
azimuth_imbalance = (abs(turned_peaks[0] - turned_peaks[1])
                     / sum(turned_peaks))
assert abs(azimuth_imbalance - np.sin(azimuth_error)) < 1e-11

# Acid diffusion as a Gaussian convolution of the image
blurred = gaussian_filter(vector_image, diffusion / (2 * pitch / N),
                          mode="wrap", truncate=8)
blur_factor = -np.mean(blurred * np.cos(2 * q * X))
assert abs(blur_factor - np.exp(-2*np.pi**2*diffusion**2/pitch**2)) < 1e-6
blur_edge = np.interp(threshold, blurred[:N//4 + 1, N//4], axis[:N//4 + 1])
blur_width = pitch - 2 * blur_edge
# Tolerance covers linear interpolation on a grid of about 1 nm
assert abs(blur_width - pitch/np.pi*np.arccos(1/blur_factor - 1)) < 0.05

# Film on underlayer: full vector boundary-value problem for each beam
indices = np.array([n_water, n_resist + 1j*k_resist, n_under + 1j*k_under])
kz = np.sqrt((indices * k0)**2 - q**2)


def curl_matrix(k):
    return np.array([[0, -k[2], k[1]], [k[2], 0, -k[0]], [-k[1], k[0], 0]])


def film_waves(azimuth, incident):
    """Downward and upward vector amplitudes in the resist."""
    kx, ky = q * np.cos(azimuth), q * np.sin(azimuth)
    k_list = [np.array([kx, ky, v]) for v in (-kz[0], kz[1], -kz[1], kz[2])]
    through = np.exp(1j * kz[1] * thickness)
    top, bottom = (1, -1, -1, 0), (0, through, 1 / through, -1)
    M, rhs = np.zeros((12, 12), complex), np.zeros(12, complex)
    for j, k in enumerate(k_list):
        block = slice(3 * j, 3 * j + 3)
        M[j, block] = k
        M[4:6, block] = top[j] * np.eye(3)[:2]
        M[6:8, block] = top[j] * curl_matrix(k)[:2]
        M[8:10, block] = bottom[j] * np.eye(3)[:2]
        M[10:12, block] = bottom[j] * curl_matrix(k)[:2]
    rhs[4:6] = -incident[:2]
    rhs[6:8] = -(curl_matrix(np.array([kx, ky, kz[0]])) @ incident)[:2]
    solution = np.linalg.solve(M, rhs)
    return solution[3:6], solution[6:9]


def at_depth(waves, z):
    return [down*np.exp(1j*kz[1]*z) + up*np.exp(-1j*kz[1]*z)
            for down, up in waves]


def layer_formula(admittance, z):
    """Tangential field in the film for unit incident tangential field."""
    r_top = (admittance[0]-admittance[1]) / (admittance[0]+admittance[1])
    r_low = (admittance[1]-admittance[2]) / (admittance[1]+admittance[2])
    return ((1 + r_top) * (np.exp(1j*kz[1]*z)
            + r_low*np.exp(1j*kz[1]*(2*thickness-z)))
            / (1 + r_top*r_low*np.exp(2j*kz[1]*thickness)))


water = [te_tm(f, n_water) for f in azimuths]
te_waves = [film_waves(f, te) for f, (te, tm) in zip(azimuths, water)]
tm_wave = film_waves(0.0, water[0][1])
bad_waves = [film_waves(f, np.cos(pol_error)*te + g*np.sin(pol_error)*tm)
             for f, (te, tm), g in zip(azimuths, water, signs)]
depths = np.linspace(0, thickness, 101)
depth_factor, film_cross, film_peaks = [], 0.0, []
for i, z in enumerate(depths):
    vectors = at_depth(te_waves, z)
    factor = np.sum(np.abs(vectors[0])**2)
    depth_factor.append(factor)
    assert abs(factor - abs(layer_formula(kz, z))**2) < 1e-10
    tm_tangential = at_depth([tm_wave], z)[0][0]
    assert abs(tm_tangential - water[0][1][0]
               * layer_formula(indices**2 / kz, z)) < 1e-10
    if i % 10 == 0:
        image = intensity(X, Y, azimuths, vectors, ones)
        film_cross = max(film_cross, *map(abs, cross_parts(image)))
        assert np.allclose(image, factor * vector_image, atol=1e-10)
    bad = at_depth(bad_waves, z)
    film_peaks.append([intensity(pitch/2, g*pitch/2, azimuths, bad, ones)
                       for g in (1, -1)])
assert film_cross < 1e-11
low, high = np.mean(film_peaks, axis=0)
film_imbalance = (high - low) / (high + low)
absorbed = 1 - np.exp(-2 * kz[1].imag * thickness)
r_under = abs((kz[1] - kz[2]) / (kz[1] + kz[2]))


def value(x, y, vectors):
    return intensity(x * pitch, y * pitch, azimuths, vectors, ones)


print(f"wavelength = {wavelength:.0f} nm, NA = {NA:.2f}")
print(f"water index = {n_water:.2f}")
print(f"resist index n, k = {n_resist:.2f}, {k_resist:.2f}")
print(f"underlayer index n, k = {n_under:.2f}, {k_under:.2f}")
print(f"resist thickness = {thickness:.0f} nm")
print(f"polar angle in water = {np.degrees(np.arcsin(NA/n_water)):.2f} deg")
print(f"polar angle in resist = {np.degrees(np.arcsin(s)):.2f} deg")
print(f"s, c in resist = {s:.4f}, {c:.4f}")
print(f"grating pitch p = {pitch:.2f} nm")
print("Intensities in units of one beam; positions in units of p")
for px, py in ((0, 0), (0.5, 0), (0.5, 0.5), (1, 0), (1, 1)):
    print(f"at ({px}, {py}): vector {value(px, py, TE):.3f}, "
          f"in-phase scalar {value(px, py, SCALAR):.3f}")
print(f"mean intensity: vector {vector_image.mean():.3f}, "
      f"scalar {scalar_image.mean():.3f}")
print(f"maximum: vector {vector_image.max():.3f}, "
      f"scalar {scalar_image.max():.3f}")
print("Cross term relative to scalar image, all four beams in phase")
print(f"azimuthal (rounding level) = {abs(cross_te):.1e}")
print(f"radial TM = {cross_tm:.4f}")
print(f"common linear = {cross_linear:.4f}")
print(f"azimuthal, dipoles aligned at 45 deg = {aligned_cross:.4f}")
print(f"threshold = {threshold:.1f} beam intensities")
print(f"openings per 2p x 2p cell: vector = {count_vector}")
print(f"openings, scalar, delta 0 deg = {count_scalar}")
print(f"openings, scalar, delta 90 deg = {count_quad}")
print(f"vector opening width = {width:.2f} nm")
print("Neglected effects, all four beams in phase")
print(f"polarization error = {np.degrees(pol_error):.1f} deg")
print(f"same-sense error, uniform resist: cross term = {same_cross:.2e}")
print(f"opposite-sense error: peaks = {peak_low:.3f}, {peak_high:.3f}")
print(f"peak imbalance, uniform resist = +/-{100*imbalance:.2f} %")
print(f"peak imbalance, film depth mean = +/-{100*film_imbalance:.2f} %")
print(f"alternating widths = {width_low:.2f}, {width_high:.2f} nm")
print(f"azimuth error = {np.degrees(azimuth_error):.1f} deg")
print(f"azimuth-error peak imbalance = +/-{100*azimuth_imbalance:.2f} %")
print(f"acid diffusion length = {diffusion:.1f} nm")
print(f"diffusion contrast factor = {blur_factor:.4f}")
print(f"opening width after diffusion = {blur_width:.1f} nm")
print(f"one-pass absorption in film = {100*absorbed:.1f} %")
print(f"underlayer TE amplitude reflection = {r_under:.4f}")
print(f"depth factor, top = {depth_factor[0]:.4f}")
print(f"depth factor, bottom = {depth_factor[-1]:.4f}")
print(f"depth factor, min = {min(depth_factor):.4f}")
print(f"depth factor, max = {max(depth_factor):.4f}")
print(f"largest TE cross term in film = {film_cross:.1e}")
print("verified")
```

Printed output:

```
wavelength = 193 nm, NA = 1.20
water index = 1.44
resist index n, k = 1.70, 0.03
underlayer index n, k = 1.70, 0.20
resist thickness = 100 nm
polar angle in water = 56.44 deg
polar angle in resist = 44.90 deg
s, c in resist = 0.7059, 0.7083
grating pitch p = 80.42 nm
Intensities in units of one beam; positions in units of p
at (0, 0): vector 0.000, in-phase scalar 16.000
at (0.5, 0): vector 4.000, in-phase scalar 4.000
at (0.5, 0.5): vector 8.000, in-phase scalar 0.000
at (1, 0): vector 0.000, in-phase scalar 0.000
at (1, 1): vector 0.000, in-phase scalar 16.000
mean intensity: vector 4.000, scalar 4.000
maximum: vector 8.000, scalar 16.000
Cross term relative to scalar image, all four beams in phase
azimuthal (rounding level) = 8.0e-18
radial TM = 0.4983
common linear = 0.7083
azimuthal, dipoles aligned at 45 deg = -0.5000
threshold = 6.0 beam intensities
openings per 2p x 2p cell: vector = 4
openings, scalar, delta 0 deg = 2
openings, scalar, delta 90 deg = 4
vector opening width = 40.21 nm
Neglected effects, all four beams in phase
polarization error = 2.0 deg
same-sense error, uniform resist: cross term = 6.07e-04
opposite-sense error: peaks = 7.600, 8.390
peak imbalance, uniform resist = +/-4.94 %
peak imbalance, film depth mean = +/-4.90 %
alternating widths = 36.32, 43.53 nm
azimuth error = 0.5 deg
azimuth-error peak imbalance = +/-0.87 %
acid diffusion length = 7.0 nm
diffusion contrast factor = 0.8611
opening width after diffusion = 36.1 nm
one-pass absorption in film = 24.1 %
underlayer TE amplitude reflection = 0.0969
depth factor, top = 0.7498
depth factor, bottom = 0.4812
depth factor, min = 0.4812
depth factor, max = 0.7498
largest TE cross term in film = 4.4e-17
verified
```
